# Four-phonon rates from the quartic Hamiltonian: counting, occupation and limits: a program that tests the result

```python
# RESULT UNDER TEST: relaxation rate of phonon 0 from the quartic Hamiltonian
#   H4 = (1/24) sum Psi A A A A, with A = a + a^dagger:
#   1/tau = 2 pi sum_{ordered 1,2,3} |Psi|^2 *
#     { 1/6 n1 n2 n3/n0             delta(E0-E1-E2-E3)   splitting
#     + 1/2 (1+n1) n2 n3/n0         delta(E0+E1-E2-E3)   redistribution
#     + 1/2 (1+n1)(1+n2) n3/n0      delta(E0+E1+E2-E3) } recombination
# n = Bose occupation, E = phonon energy. Units in the code: eV, angstrom;
# a rate is stored as hbar/tau in eV.
# The crystal is a diamond-structure model: Morse bonds in the coordinate
# xi = (r^2-d^2)/(2d), harmonic angles in eta = (r1.r2 + d^2/3)/d.
import itertools
import math
import numpy as np
from scipy import constants as sc
from scipy import sparse
from scipy.sparse.linalg import expm_multiply

rng = np.random.default_rng(7)
BOND, STIFF, DECAY, ANGLE, MASS = 2.35, 9.0, 1.3, 0.6, 28.1
H2M = sc.hbar**2 / (MASS * sc.atomic_mass) / sc.e * 1e20   # hbar^2/m, eV A^2
KB = sc.k / sc.e
PER_PS = sc.e / sc.hbar * 1e-12                            # eV -> 1/ps

# ---------- 1. occupation factors and counting, from explicit Fock sums ----
LEVELS = 90
lower = np.diag(np.sqrt(np.arange(1, LEVELS)), 1)
FIELD = lower + lower.T


def thermal_square(power, change, mean):
    """Thermal mean of |<n+change| (a+a^dagger)^power |n>|^2."""
    matrix = np.linalg.matrix_power(FIELD, power)
    ratio = mean / (1 + mean)
    levels = np.arange(max(0, -change), LEVELS - 8)
    weight = (1 - ratio) * ratio**levels
    return float(np.sum(weight * matrix[levels + change, levels]**2))


def fock_flux(destroyed, created, mean):
    labels = destroyed + created
    orderings = len(set(itertools.permutations(labels)))
    flux = (orderings / math.factorial(len(labels)))**2
    for mode in set(labels):
        change = created.count(mode) - destroyed.count(mode)
        flux *= thermal_square(labels.count(mode), change, mean[mode])
    return flux


# (destroyed, created, energies in units of kT, weight of the ordered sum)
cases = [
    ((0,), (1, 2, 3), {0: 3.0, 1: 0.7, 2: 1.0, 3: 1.3}, 1 / 6),
    ((0,), (1, 1, 2), {0: 3.0, 1: 0.8, 2: 1.4}, 1 / 6),
    ((0,), (1, 1, 1), {0: 3.0, 1: 1.0}, 1 / 6),
    ((0, 1), (2, 3), {0: 1.5, 1: 1.2, 2: 0.9, 3: 1.8}, 1 / 2),
    ((0, 1), (2, 2), {0: 1.5, 1: 1.1, 2: 1.3}, 1 / 2),
    ((0, 0), (2, 3), {0: 1.5, 2: 1.2, 3: 1.8}, 1 / 2),
    ((0, 1, 2), (3,), {0: 0.9, 1: 0.8, 2: 1.1, 3: 2.8}, 1 / 2),
    ((0, 1, 1), (3,), {0: 0.9, 1: 0.8, 3: 2.5}, 1 / 2),
    ((0,), (1, 2), {0: 2.0, 1: 0.8, 2: 1.2}, 1 / 2),
    ((0,), (1, 1), {0: 2.0, 1: 1.0}, 1 / 2),
    ((0, 1), (2,), {0: 1.0, 1: 0.9, 2: 1.9}, 1.0)]
worst_count = 0.0
for destroyed, created, energy, weight in cases:
    equilibrium = {m: 1 / math.expm1(e) for m, e in energy.items()}
    own = destroyed.count(0)
    step, loss = 1e-3, []
    for sign in (1, -1):
        mean = dict(equilibrium)
        mean[0] += sign * step
        loss.append(own * (fock_flux(destroyed, created, mean)
                           - fock_flux(created, destroyed, mean)))
    response = (loss[0] - loss[1]) / (2 * step)
    partners = destroyed[1:]
    assignments = (len(set(itertools.permutations(partners)))
                   * len(set(itertools.permutations(created))))
    factor = 1 / equilibrium[0]
    for m in partners:
        factor *= 1 + equilibrium[m]
    for m in created:
        factor *= equilibrium[m]
    # partners identical to mode 0 are displaced too: the response doubles
    # for one such partner and would triple for two (0+0+0 -> 3)
    formula = own * weight * assignments * factor
    worst_count = max(worst_count, abs(response / formula - 1))
assert worst_count < 1e-6

# ---------- 2. golden rule against exact evolution of one phonon -----------
bath, golden = 60, 0.03
bath_energy = (np.arange(bath) + rng.random(bath)) / bath
triples = np.array(list(
    itertools.combinations_with_replacement(range(bath), 3)))
same = ((triples[:, 0] == triples[:, 1]).astype(int)
        + (triples[:, 1] == triples[:, 2]))
# (orderings/24) * sqrt(product of factorials) for 0, 1, 2 coincidences
element = np.array([1.0, math.sqrt(2) / 2, math.sqrt(6) / 6])[same]
# ordered triples have density bath^3/2 at total energy 1; weight 1/6
coupling = math.sqrt(golden / (2 * math.pi * bath**3 / 2 / 6)) * element
index = np.arange(1, len(triples) + 1)
zero_index = np.zeros_like(index)
star = sparse.coo_matrix(
    (np.concatenate([bath_energy[triples].sum(1) - 1, coupling, coupling]),
     (np.concatenate([index, zero_index, index]),
      np.concatenate([index, index, zero_index]))),
    shape=(len(index) + 1, len(index) + 1)).tocsr()
start = np.zeros(len(index) + 1, complex)
start[0] = 1
middle = expm_multiply(-15j * star, start)
late = expm_multiply(-30j * star, middle)
exact_decay = 2 * math.log(abs(middle[0]) / abs(late[0])) / 30
# tolerance: finite bandwidth and discreteness of the bath, several per cent
assert abs(exact_decay / golden - 1) < 0.12

# ---------- 3. cubic exchange amplitude from explicit second order ---------
mode_energy = np.array([1.0, 1.7, 1.2, 1.5, 0.83])   # 0+1 -> 2+3, middle 4
small = np.diag(np.sqrt([1.0, 2.0]), 1)
small = small + small.T


def embed(mode):
    out = np.eye(1)
    for m in range(5):
        out = np.kron(out, small if m == mode else np.eye(3))
    return out


fields = [embed(m) for m in range(5)]
pair_coupling = {p: rng.uniform(0.5, 1.5)
                 for p in itertools.combinations(range(4), 2)}
h3 = sum(c * fields[i] @ fields[j] @ fields[4]
         for (i, j), c in pair_coupling.items())
numbers = np.array(list(itertools.product(range(3), repeat=5)))
total_energy = numbers @ mode_energy
exchange_error = 0.0
for spectator in (0, 1):
    i_state = np.ravel_multi_index((1, 1, 0, 0, spectator), (3,) * 5)
    f_state = np.ravel_multi_index((0, 0, 1, 1, spectator), (3,) * 5)
    product = h3[f_state] * h3[:, i_state]
    use = product != 0
    summed = np.sum(product[use]
                    / (total_energy[i_state] - total_energy[use]))
    closed = 0.0
    for left, right, omega in (((0, 1), (2, 3), 2.7), ((0, 2), (1, 3), -0.2),
                               ((0, 3), (1, 2), -0.5)):
        closed -= (pair_coupling[left] * pair_coupling[right] * 2
                   * mode_energy[4] / (mode_energy[4]**2 - omega**2))
    exchange_error = max(exchange_error, abs(summed / closed - 1))
assert exchange_error < 1e-9

# ---------- 4. crystal model: internal coordinates and vertices ------------
dirs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 3**0.5
all_dirs = np.concatenate([dirs, -dirs])
PAIRS = list(itertools.combinations(range(4), 2))
FIRST = list(range(4)) + [i for i, j in PAIRS] + [4 + i for i, j in PAIRS]
SECOND = list(range(4)) + [j for i, j in PAIRS] + [4 + j for i, j in PAIRS]
HALF = np.array([0.5] * 4 + [1.0] * 12)
GRAD_U = all_dirs[SECOND]
GRAD_V = all_dirs[FIRST].copy()
GRAD_V[:4] = 0
K2 = np.array([STIFF] * 4 + [ANGLE] * 12)
K3 = np.array([-3 * DECAY * STIFF] * 4 + [0.0] * 12)
K4 = np.array([7 * DECAY**2 * STIFF] * 4 + [0.0] * 12)
ORDER = ((0, 1, 2, 3), (0, 2, 1, 3), (0, 2, 3, 1))


def maps(k):
    """Linear maps from atomic displacements to bond vectors at wavevector k."""
    phase = np.concatenate([np.ones((len(k), 1)), np.exp(2j * np.pi * k)], 1)
    w = np.zeros((len(k), 4, 3, 6), complex)
    for x in range(3):
        w[:, :, x, x] = -1
        w[:, :, x, 3 + x] = phase
    w = np.concatenate([w, -w * phase.conj()[:, :, None, None]], 1)
    u = w[:, FIRST]
    v = w[:, SECOND] * HALF[:, None, None]
    linear = (np.einsum('cx,scxj->scj', GRAD_U, u)
              + np.einsum('cx,scxj->scj', GRAD_V, v))
    return linear, u, v


def make_leg(mapping, vectors):
    linear, u, v = mapping
    s, m = len(linear), vectors.shape[2]
    out = [(linear @ vectors).transpose(0, 2, 1)]
    for part in (u, v):
        moved = (part.reshape(s, 48, 6) @ vectors).reshape(s, 16, 3, m)
        out.append(moved.transpose(0, 3, 1, 2))
    return tuple(out)


def modes(k):
    mapping = maps(k)
    linear = mapping[0]
    dyn = H2M * (linear.conj().transpose(0, 2, 1) @ (K2[:, None] * linear))
    square, vectors = np.linalg.eigh(dyn)
    energy = np.sqrt(np.maximum(square, 1e-12))
    scaled = vectors * np.sqrt(H2M / (2 * energy))[:, None, :]
    return energy, make_leg(mapping, scaled), vectors


def conj(leg):
    return tuple(part.conj() for part in leg)


def pair(a, b):
    p = a[0][:, :, None] * b[0][:, None]
    q = ((a[1][:, :, None] * b[2][:, None]).sum(-1)
         + (a[2][:, :, None] * b[1][:, None]).sum(-1)) / BOND
    return p, q


def contract(left, right):
    s, m, n, c = right.shape
    out = left @ right.reshape(s, m * n, c).transpose(0, 2, 1)
    return out.reshape(out.shape[0], out.shape[1], m, n)


def cubic(a, b, c):
    p, q = pair(b, c)
    return (contract(a[0], K3 * p + K2 * q)
            + contract(b[0], K2 * pair(a, c)[1]).transpose(0, 2, 1, 3)
            + contract(c[0], K2 * pair(a, b)[1]).transpose(0, 2, 3, 1))


def quartic(zero, legs):
    out = 0
    for j in range(3):
        rest = [legs[i] for i in range(3) if i != j]
        p0, q0_ = (part[:, 0] for part in pair(zero, legs[j]))
        p, q = pair(*rest)
        first = K3 * q0_ + (K4 * p0 if j == 0 else 0)
        out = out + (contract(first, p)
                     + contract(K3 * p0 + K2 * q0_, q)).transpose(ORDER[j])
    return out


def real_space_energy(ua, ub):
    """Energy of a 2x2x2 supercell directly from bond vectors."""
    at_a, at_b = [], []
    for b in range(4):
        far_b = ub if b == 0 else np.roll(ub, -1, axis=b - 1)
        far_a = ua if b == 0 else np.roll(ua, 1, axis=b - 1)
        at_a.append(BOND * dirs[b] + far_b - ua)
        at_b.append(-BOND * dirs[b] + far_a - ub)
    total = 0.0
    for r in at_a:
        xi = ((r * r).sum(-1) - BOND**2) / (2 * BOND)
        total += np.sum(STIFF / (2 * DECAY**2) * np.expm1(-DECAY * xi)**2)
    for star_vectors in (at_a, at_b):
        for i, j in PAIRS:
            eta = ((star_vectors[i] * star_vectors[j]).sum(-1)
                   + BOND**2 / 3) / BOND
            total += np.sum(ANGLE / 2 * eta**2)
    return total


def mixed_derivative(ks, vectors, h=0.004):
    cells = np.stack(np.meshgrid(*[range(2)] * 3, indexing='ij'), -1)
    patterns = [np.cos(2 * np.pi * (cells @ k))[..., None] * v
                for k, v in zip(ks, vectors)]
    total = 0.0
    for signs in itertools.product((1, -1), repeat=len(ks)):
        u = h * sum(s * p for s, p in zip(signs, patterns))
        total += np.prod(signs) * real_space_energy(u[..., :3], u[..., 3:])
    return total / (2 * h)**len(ks)


half = 0.5 * np.eye(3)
vertex_error = {}
for order in (3, 4):
    ks = [half[:order - 1].sum(0)] + list(half[:order - 1])
    direct, derived = [], []
    for trial in range(4):
        vecs = rng.normal(size=(order, 6))
        vecs /= np.linalg.norm(vecs, axis=1)[:, None]
        direct.append(mixed_derivative(ks, vecs))
        test_legs = [make_leg(maps(k[None]), v[None, :, None])
                     for k, v in zip(ks, vecs)]
        value = (cubic(*test_legs) if order == 3
                 else quartic(test_legs[0], test_legs[1:]))
        derived.append(8 * value.item().real)
    direct, derived = np.array(direct), np.array(derived)
    vertex_error[order] = (np.linalg.norm(direct - derived)
                           / np.linalg.norm(direct))
    assert vertex_error[order] < 5e-3       # finite-difference truncation
    broken = mixed_derivative([np.zeros(3)] + ks[1:], vecs)
    assert abs(broken) < 1e-3 * np.linalg.norm(direct)

gamma_top = modes(np.zeros((1, 3)))[0][0, -1]
gamma_formula = math.sqrt(H2M * (8 * STIFF + 32 * ANGLE) / 3)
assert abs(gamma_top / gamma_formula - 1) < 1e-8

# ---------- 5. rates of two phonons by random Brillouin-zone sampling ------
lattice = 4 * BOND / 3**0.5
primitive = BOND * (dirs[1:] - dirs[0])


def fractional(q):
    return primitive @ np.asarray(q) / (2 * np.pi)


q_length = np.pi / lattice
q0 = fractional([q_length, 0, 0])
energy0, leg0, vectors0 = modes(q0[None])
BRANCHES = {'LA': 2, 'optical': 5}
longitudinal = np.sum(np.abs(vectors0[0, [0, 3], 2])**2)
assert longitudinal > 0.99


def gauss(x, width):
    return np.exp(-0.5 * (x / width)**2) / (width * math.sqrt(2 * np.pi))


def bose(e, temperature):
    return 1 / np.expm1(e / (KB * temperature))


def four_phonon(strengths, e0, energies, temperature, width):
    """Per-sample hbar/tau for splitting, redistribution, recombination."""
    e1 = energies[0][:, :, None, None]
    e2 = energies[1][:, None, :, None]
    e3 = energies[2][:, None, None, :]
    n1, n2, n3 = (bose(e, temperature) for e in (e1, e2, e3))
    parts = (
        (1 / 6, (1 + n1) * (1 + n2) * (1 + n3) - n1 * n2 * n3,
         e0 - e1 - e2 - e3),
        (1 / 2, n1 * (1 + n2) * (1 + n3) - (1 + n1) * n2 * n3,
         e0 + e1 - e2 - e3),
        (1 / 2, n1 * n2 * (1 + n3) - (1 + n1) * (1 + n2) * n3,
         e0 + e1 + e2 - e3))
    return np.array([2 * np.pi * w * (s * occ * gauss(gap, width)).sum((1, 2, 3))
                     for s, (w, occ, gap) in zip(strengths, parts)])


def exchange(zero, e0, legs, energies, ks, etas):
    """Second-order cubic amplitude for each broadening and each class."""
    out = {eta: [0, 0, 0] for eta in etas}
    for j in range(3):
        em, mid, _ = modes(q0 - ks[j])
        rest = [legs[i] for i in range(3) if i != j]
        left = cubic(zero, legs[j], conj(mid))[:, 0]
        right = cubic(mid, *rest).reshape(len(em), 6, 36)
        for c, absorbed in enumerate(((), (0,), (0, 1))):
            omega = e0 + (energies[j] if j in absorbed else -energies[j])
            x = em[:, None, :]**2 - omega[:, :, None]**2
            for eta in etas:
                green = -2 * em[:, None, :] * x / (
                    x**2 + (2 * em * eta)[:, None, :]**2)
                term = ((left * green) @ right).reshape(len(em), 6, 6, 6)
                out[eta][c] = out[eta][c] + term.transpose(ORDER[j])
    return out


WIDTH, NARROW, ETAS, TEMPS = 0.002, 0.001, (0.002, 0.004), (300, 400)
CHUNK, CHUNKS, EXCHANGE_CHUNKS = 400, 20, 5
four = {(b, t): [] for b in BRANCHES for t in TEMPS}
narrow, three = [], {b: [] for b in BRANCHES}
bare = {b: 0 for b in BRANCHES}
dressed = {(b, eta): 0 for b in BRANCHES for eta in ETAS}
for chunk in range(CHUNKS):
    k1, k2 = rng.random((2, CHUNK, 3))
    ks = (k1, k2, q0 - k1 - k2)
    solved = [modes(k) for k in ks]
    energies = [s[0] for s in solved]
    legs = [conj(s[1]) for s in solved]
    e_last, leg_last, _ = modes(q0 - k1)
    for name, branch in BRANCHES.items():
        e0 = energy0[0, branch]
        zero = tuple(part[:, [branch]] for part in leg0)
        amplitude = quartic(zero, legs)
        strength = [np.abs(amplitude)**2] * 3
        for t in TEMPS:
            four[name, t].append(four_phonon(strength, e0, energies, t, WIDTH))
        if name == 'LA':
            narrow.append(four_phonon(strength, e0, energies, 300, NARROW))
        s3 = np.abs(cubic(zero, legs[0], conj(leg_last))[:, 0])**2
        ea, eb = energies[0][:, :, None], e_last[:, None, :]
        na, nb = bose(ea, 300), bose(eb, 300)
        three[name].append(2 * np.pi * (s3 * (
            0.5 * (1 + na + nb) * gauss(e0 - ea - eb, WIDTH)
            + (na - nb) * gauss(e0 + ea - eb, WIDTH))).sum((1, 2)))
        if chunk < EXCHANGE_CHUNKS:
            bare[name] = bare[name] + four[name, 300][-1].sum(1)
            extra = exchange(zero, e0, legs, energies, ks, ETAS)
            for eta in ETAS:
                changed = [np.abs(amplitude + x)**2 for x in extra[eta]]
                dressed[name, eta] = dressed[name, eta] + four_phonon(
                    changed, e0, energies, 300, WIDTH).sum(1)

samples = CHUNK * CHUNKS
four = {key: np.concatenate(v, axis=1) for key, v in four.items()}
total = {key: v.sum(0).mean() for key, v in four.items()}
narrow_total = np.concatenate(narrow, axis=1).sum(0).mean()
width_ratio = narrow_total / total['LA', 300]
assert abs(width_ratio - 1) < 0.10          # sampling noise and smearing
dq = 1e-3
slope = (modes(fractional([q_length + dq, 0, 0])[None])[0][0, 2]
         - modes(fractional([q_length - dq, 0, 0])[None])[0][0, 2]) / (2 * dq)
FILM = 1000.0                               # film thickness, angstrom

# ---------- 6. printed numbers ---------------------------------------------
print(f"bond length {BOND} A, mass {MASS} u, Morse decay {DECAY} 1/A")
print(f"bond stiffness {STIFF} eV/A^2, angle stiffness {ANGLE} eV/A^2")
print(f"wavevector, halfway Gamma to X: {q_length:.4f} 1/A")
print(f"optical energy at Gamma: {gamma_top:.4f} eV")
print(f"samples {samples}, delta width {WIDTH} eV")
print(f"Fock-sum counting test, worst relative error: {worst_count:.1e}")
print(f"exact decay / golden-rule decay: {exact_decay / golden:.3f}")
print(f"cubic exchange formula, relative error: {exchange_error:.1e}")
print(f"cubic vertex, relative error: {vertex_error[3]:.1e}")
print(f"quartic vertex, relative error: {vertex_error[4]:.1e}")
CLASSES = ('splitting', 'redistribution', 'recombination')
for name, branch in BRANCHES.items():
    print(f"{name} phonon energy: {energy0[0, branch]:.4f} eV")
    for t in TEMPS:
        data = four[name, t]
        for label, row in zip(CLASSES, data):
            error = row.std(ddof=1) / math.sqrt(samples)
            print(f"{name} {t} K {label}: {row.mean():.3e}"
                  f" +- {error:.1e} eV")
        print(f"{name} {t} K four-phonon total: {total[name, t]:.3e} eV"
              f" = {total[name, t] * PER_PS:.4f} 1/ps")
    power = math.log(total[name, 400] / total[name, 300]) / math.log(4 / 3)
    print(f"{name} temperature exponent, 300 to 400 K: {power:.2f}")
    third = np.concatenate(three[name])
    print(f"{name} 300 K three-phonon: {third.mean():.3e}"
          f" +- {third.std(ddof=1) / math.sqrt(samples):.1e} eV")
    print(f"{name} 300 K four-phonon / three-phonon:"
          f" {total[name, 300] / third.mean():.4f}")
    for eta in ETAS:
        ratio = dressed[name, eta].sum() / bare[name].sum()
        print(f"{name} total with cubic exchange / quartic only,"
              f" broadening {eta} eV: {ratio:.2f}")
print(f"LA total, delta width {NARROW} / {WIDTH} eV: {width_ratio:.3f}")
print(f"LA group velocity times hbar: {abs(slope):.4f} eV A")
print(f"LA boundary rate, {FILM / 10:.0f} nm film: {abs(slope) / FILM:.3e} eV")
print("all good")
```

It prints:

```
bond length 2.35 A, mass 28.1 u, Morse decay 1.3 1/A
bond stiffness 9.0 eV/A^2, angle stiffness 0.6 eV/A^2
wavevector, halfway Gamma to X: 0.5789 1/A
optical energy at Gamma: 0.0672 eV
samples 8000, delta width 0.002 eV
Fock-sum counting test, worst relative error: 1.6e-13
exact decay / golden-rule decay: 0.987
cubic exchange formula, relative error: 8.9e-16
cubic vertex, relative error: 1.6e-05
quartic vertex, relative error: 6.8e-05
LA phonon energy: 0.0300 eV
LA 300 K splitting: 5.675e-11 +- 2.6e-11 eV
LA 300 K redistribution: 3.943e-07 +- 2.1e-09 eV
LA 300 K recombination: 2.291e-08 +- 1.1e-09 eV
LA 300 K four-phonon total: 4.172e-07 eV = 0.0006 1/ps
LA 400 K splitting: 9.934e-11 +- 4.6e-11 eV
LA 400 K redistribution: 8.055e-07 +- 4.1e-09 eV
LA 400 K recombination: 4.476e-08 +- 2.2e-09 eV
LA 400 K four-phonon total: 8.503e-07 eV = 0.0013 1/ps
LA temperature exponent, 300 to 400 K: 2.47
LA 300 K three-phonon: 5.896e-05 +- 7.1e-07 eV
LA 300 K four-phonon / three-phonon: 0.0071
LA total with cubic exchange / quartic only, broadening 0.002 eV: 3.49
LA total with cubic exchange / quartic only, broadening 0.004 eV: 2.20
optical phonon energy: 0.0641 eV
optical 300 K splitting: 1.332e-07 +- 4.0e-09 eV
optical 300 K redistribution: 3.656e-06 +- 2.4e-08 eV
optical 300 K recombination: 3.000e-21 +- 2.5e-21 eV
optical 300 K four-phonon total: 3.789e-06 eV = 0.0058 1/ps
optical 400 K splitting: 2.220e-07 +- 6.6e-09 eV
optical 400 K redistribution: 7.020e-06 +- 4.4e-08 eV
optical 400 K recombination: 5.603e-21 +- 4.6e-21 eV
optical 400 K four-phonon total: 7.242e-06 eV = 0.0110 1/ps
optical temperature exponent, 300 to 400 K: 2.25
optical 300 K three-phonon: 1.566e-04 +- 3.0e-06 eV
optical 300 K four-phonon / three-phonon: 0.0242
optical total with cubic exchange / quartic only, broadening 0.002 eV: 3.10
optical total with cubic exchange / quartic only, broadening 0.004 eV: 2.64
LA total, delta width 0.001 / 0.002 eV: 0.997
LA group velocity times hbar: 0.0469 eV A
LA boundary rate, 100 nm film: 4.691e-05 eV
all good
```
